Dear colleague,

When an off-diagonal coupling is switched on exponentially in a system of two levels separated by a gap, the amplitude for staying in the unperturbed ground state has no limit as the switching becomes slow: its modulus settles, but its phase diverges. I derive this for you with a bound on the error, show that the phase drops out of the Gell-Mann–Low ratio, and then put in numbers for an electron near a zone face.

Premises

I set ħ = 1 until the numerical part, so that rates are energies, and a prime means d/dt. The system is closed and has two orthonormal states Φ₀ and Φ₁, which are eigenstates of H₀ with energies 0 and D. The perturbation V has both off-diagonal elements equal to v and vanishing diagonal elements. I take D, v and ε positive, and for t ≤ 0 I put

H(t) = H₀ + λV,   λ = exp(εt),   g = λv.

With ψ(t) = a(t)Φ₀ + c(t)Φ₁, the Schrödinger equation reads

i a′ = g c,   i c′ = D c + g a,   (1)

and the initial condition is a → 1, c → 0 as t → −∞. Since H(t) is Hermitian, every solution has a constant norm. Applied to ψ, this gives |a|² + |c|² = 1. Applied to the difference of two solutions, it shows that the initial condition fixes ψ uniquely.

Let U be the evolution operator in the interaction picture, which I take to coincide with the Schrödinger picture at t = 0. Because H₀Φ₀ = 0, the initial state is Φ₀ in both pictures, and U(0, −∞)Φ₀ = ψ(0). The vacuum amplitude A and, where A ≠ 0, the Gell-Mann–Low ratio are then

A = ⟨Φ₀|U(0, −∞)|Φ₀⟩ = a(0),

U(0, −∞)Φ₀/A = Φ₀ + rΦ₁,   r = c(0)/a(0).   (2)

The perturbation series

Each action of V exchanges the two states, so a contains even powers of g and c contains odd powers. I therefore write a = Σ aₙλ²ⁿ with n ≥ 0 and a₀ = 1, and c = Σ cₙλ²ⁿ⁻¹ with n ≥ 1. Since λ′ = ελ, comparing powers of λ in (1) gives

2inε aₙ = v cₙ,   [i(2n − 1)ε − D] cₙ = v aₙ₋₁.

Eliminating cₙ leaves

aₙ = −v² aₙ₋₁ / (2nε[(2n − 1)ε + iD]).   (3)

With b = 1/2 + iD/(2ε), the square bracket in (3) equals 2ε(b + n − 1). The product of the factors b + n − 1 is a quotient of gamma functions, and so

aₙ = (−v²/(4ε²))ⁿ Γ(b)/[n! Γ(b + n)],

A = Σ aₙ,   c(0) = (2iε/v) Σ n aₙ.   (4)

By (3), aₙ/aₙ₋₁ tends to zero as n grows. The series thus converges for every v at fixed ε and may be differentiated term by term. It solves (1) with the right initial condition, and as an expansion in powers of v it is the Dyson series.

Now let ε → 0 at fixed order. Equation (3) gives εⁿaₙ → (iv²/(2D))ⁿ/n!, so the term of order v²ⁿ diverges as 1/εⁿ. These most divergent parts are the terms of the exponential series of iv²/(2Dε).

To connect this with diagrams, read Φ₀ as one fermion filling the lower of two orbitals and Φ₁ as its particle–hole excitation. Then Φ₀ is a nondegenerate determinant and V is a one-body operator. By the linked-cluster theorem, ln A, as a power series in v, is the sum of the connected vacuum diagrams. Its terms of second and fourth order are a₁ and a₂ − a₁²/2, which (3) turns into

ln A = −v²/[2ε(ε + iD)] − v⁴/[4ε(ε + iD)²(3ε + iD)] + O(v⁶).   (5)

The 1/ε² divergence of a₂ has cancelled against the disconnected part a₁²/2. The remaining poles at ε = 0 are simple and imaginary, namely iv²/(2Dε) and −iv⁴/(4D³ε). To obtain the limit at fixed v, to all orders, I now solve (1) in a second way.

The instantaneous eigenstates

The eigenvalues E of H(t) obey E(E − D) = g². With Ω = √(D² + 4g²), the lower one is

ΔE(λ) = (D − Ω)/2 = D/2 − √(D²/4 + λ²v²),   (6)

and the upper one is ΔE + Ω. Define an angle θ by cos 2θ = D/Ω and sin 2θ = 2g/Ω, so that 0 < θ < π/4 and tan θ = (Ω − D)/(2g). Then ΔE = −g tan θ, which is the first component of the eigenvalue equation for the first of the vectors

u₋ = cos θ Φ₀ − sin θ Φ₁,   u₊ = sin θ Φ₀ + cos θ Φ₁.

Hence u₋ is the lower eigenvector, and u₊, being orthogonal to it, is the upper one. Differentiation gives u₋′ = −θ′u₊ and u₊′ = θ′u₋. From tan 2θ = 2g/D and g′ = εg it follows that

θ′ = εgD/Ω² > 0.

I take the dynamical phase of the lower level out of the state by writing

ψ(t) = exp[iγ(t)] (α u₋ + β u₊),   γ′ = −ΔE,   γ(−∞) = 0.   (7)

The eigenvalue equation in the form ΔE = −g²/(D − ΔE), with ΔE < 0, gives |ΔE| ≤ g²/D. This falls off exponentially towards early times, so the integral that defines γ converges. Inserting (7) into the Schrödinger equation and projecting on u₋ and u₊ yields

α′ = −θ′β,   β′ = −iΩβ + θ′α.   (8)

At t → −∞ both θ and γ vanish, so α → 1 and β → 0. The conserved norm gives |α| ≤ 1 and |β| ≤ 1 throughout.

A bound on the departure from the lower state

In this section every integral runs over s from −∞ to t. Let K(s) be the exponential of −i times the integral of Ω from s to t. It has modulus 1, equals 1 at s = t, and obeys dK/ds = iΩK. The second equation of (8) is solved by

β(t) = ∫ K θ′α ds.

Introduce the ratio of the turning rate to the gap,

κ = θ′/Ω = εgD/Ω³.

Then Kθ′ = −iκ dK/ds. I integrate by parts, use κ → 0 at early times, and replace α′ by −θ′β:

β(t) = −iκ(t)α(t) + i ∫ K (κ′α − κθ′β) ds.

Taking moduli gives

|β(t)| ≤ κ(t) + ∫ |κ′| ds + ∫ κθ′ ds.   (9)

Since dκ/dg = εD(D² − 8g²)/Ω⁵, κ rises from zero to a single maximum at g = D/√8 and falls beyond it. The value at the maximum is κₘ = ε/(3√3 D). Before the maximum is reached, the first two terms of (9) add up to 2κ(t); after it, they add up to 2κₘ. The last term is at most κₘθ(t), which is less than κₘπ/4. At all times t ≤ 0, therefore,

|β| ≤ (2 + π/4)κₘ.

The first equation of (8) now gives |α − 1| ≤ ∫ θ′|β| ds ≤ (π/4)(2 + π/4)κₘ. Because u₋ and u₊ are orthonormal, the two bounds combine to

‖exp(−iγ)ψ − u₋‖ ≤ Cε/D,

C = (2 + π/4) √(1 + π²/16)/(3√3) = 0.682.   (10)

The right side does not contain v. The condition ε ≪ D thus keeps the state close to the lower eigenvector, up to the phase γ, at any strength of the coupling.

The divergent phase

From here on γ, α and β stand for their values at t = 0, and Ω₁ = √(D² + 4v²) and θ₁ are the values of Ω and θ at λ = 1. The substitution dt = dλ/(ελ) in (7) gives

γ = W/ε,   W = −∫₀¹ ΔE(λ) dλ/λ.

Projecting (10) on Φ₀, and using ⟨Φ₀|u₋⟩ = cos θ₁, I obtain the main result:

A = (cos θ₁ + ρ) exp[−(i/ε) ∫₀¹ ΔE(λ) dλ/λ],

cos θ₁ = √[(1 + D/Ω₁)/2],   |ρ| ≤ Cε/D.   (11)

To evaluate W, take Ω as the variable. From Ω² = D² + 4λ²v² we have dλ/λ = Ω dΩ/(Ω² − D²), and −ΔE = (Ω − D)/2. So W is half the integral of Ω/(Ω + D) from D to Ω₁:

W = (1/2) [Ω₁ − D − D ln((Ω₁ + D)/(2D))].   (12)

W is positive, because ΔE is negative, and it is independent of ε. As ε → 0, the modulus of A tends to the finite overlap cos θ₁, which exceeds 1/√2, while the phase W/ε grows without bound. Hence A has no limit.

The leading term of the phase follows from the eigenvalue equation written as ΔE + g²/D = ΔE²/D. With |ΔE| ≤ g²/D, the right side lies between 0 and g⁴/D³. Integrating with dλ/λ from 0 to 1 and dividing by ε gives

0 ≤ v²/(2Dε) − γ ≤ v⁴/(4D³ε).   (13)

For v ≪ D the phase is therefore v²/(2Dε) with a small relative error. If you want to use this value inside the exponential, the absolute error must be small too, and v⁴ ≪ 4D³ε ensures that.

For 2v < D, expansion in powers of v gives

γ = v²/(2Dε) − v⁴/(4D³ε) + O(v⁶),   ln cos θ₁ = −v²/(2D²) + O(v⁴).

The two terms of iγ are the poles of the connected diagrams in (5). The real part of the first term of (5) is −v²/[2(ε² + D²)], and its limit is the leading term of ln cos θ₁. At these orders the diagrams thus reproduce both the phase and the finite amplitude of (11).

The Gell-Mann–Low ratio

By (7), both components of ψ(0) carry the same factor exp(iγ), so it cancels from the ratio (2):

r = (−α sin θ₁ + β cos θ₁)/(α cos θ₁ + β sin θ₁).

The denominator is cos θ₁ + ρ. Since C < 1/√2 < cos θ₁, it cannot vanish for ε ≤ D. Adding tan θ₁ to r removes α from the numerator:

r + tan θ₁ = β/[cos θ₁ (cos θ₁ + ρ)].

Equation (10) implies |β| ≤ Cε/D, so for ε ≤ D

|r + tan θ₁| ≤ (Cε/D)/[cos θ₁ (cos θ₁ − Cε/D)].   (14)

For ε ≪ D the ratio is therefore close to Φ₀ − tan θ₁ Φ₁ = u₋/cos θ₁, and it tends to this vector as ε → 0. The limit is the ground state of H₀ + V, normalized to unit overlap with Φ₀, although neither the numerator nor the denominator of the ratio converges.

The energy shift follows from the same ratio. Since aₙ is proportional to v²ⁿ, equation (4) says that c(0) = iε ∂A/∂v. Consequently

⟨Φ₀|V|ψ(0)⟩/A = v r = iεv ∂(ln A)/∂v,   (15)

and by (14) this tends to −v tan θ₁ = ΔE(1). Putting the phase factor exp(iW/ε) alone in place of A on the right of (15) gives −v ∂W/∂v, which by (12) is also ΔE(1). The phase that cancels from the state thus carries the whole limiting energy shift.

The premise D > 0 cannot be dropped. At D = 0 the recursion (3) gives aₙ = (−1)ⁿ(v/ε)²ⁿ/(2n)!, so that A = cos(v/ε) and r = −i tan(v/ε). The ratio then has no limit either.

An electron near a zone face

For the illustration I restore ħ, keep ε as an energy, and write λ = exp(εt/ħ). I take a nearly free electron model of fcc aluminium with an assumed cube edge L = 0.4 nm, an assumed Fourier component v = 0.5 eV of the lattice potential, and the free electron mass m. The numbers below are the model's and not the metal's.

The reciprocal lattice vector (200) points along x, has length G = 4π/L, and defines a zone face at kₓ = G/2. The potential 2v cos(Gx) couples the plane waves with wave numbers k and k − G along x by the matrix element v, and its diagonal elements vanish. The model consists of one electron of fixed spin in these two waves, with Φ₀ the wave k and Φ₁ the wave k − G. At a distance q inside the face, k = G/2 − q, and the gap is

D = ħ²[(k − G)² − k²]/(2m) = ħ²Gq/m.

I choose q = 0.5 nm⁻¹, which gives D = 1.197 eV and Ω₁ = 1.560 eV. Equations (6), (11) and (12) then give ΔE(1) = -0.18138 eV, cos θ₁ = 0.94006 and W = 0.0969 eV. The limit of r is −tan θ₁ = -0.36276.

To check these predictions, I sum the Dyson series (4) through n = 60 for four switching rates. Here γ is W/ε, and χ is the principal argument of A exp(−iγ), that is, the phase left over when γ is removed. Both are in radians.

ε = 0.3 eV:  γ = 0.323,  χ = -0.00682,  |A| = 0.93807,  Re r = -0.36473,  Im r = -0.05801

ε = 0.1 eV:  γ = 0.969,  χ = -0.00193,  |A| = 0.93987,  Re r = -0.36293,  Im r = -0.01794

ε = 0.03 eV:  γ = 3.231,  χ = -0.00057,  |A| = 0.94004,  Re r = -0.36278,  Im r = -0.00536

ε = 0.01 eV:  γ = 9.694,  χ = -0.00019,  |A| = 0.94006,  Re r = -0.36276,  Im r = -0.00178

The slowest case has a switching time ħ/ε = 6.58 × 10⁻¹⁴ s. There the remainder in (11) is |ρ| = 1.8 × 10⁻⁴, below its bound of 0.0057. The leading phase v²/(2Dε) is 10.4 rad and exceeds γ by 0.75 rad, within the 0.91 rad allowed by (13). The phase γ amounts to more than a full turn, yet the Gell-Mann–Low coefficient r lies within 0.0018 of its limit, and the real part of the energy shift (15) is -0.18138 eV, against the eigenvalue ΔE(1) = -0.18138 eV.